# The straight taper etched beneath a fast-etching cap layer: a program that tests the result

```python
"""Taper etching of an oxide below a fast-etching cap layer.

Result under test: if the cap etches at rate v_f and the oxide at v_s < v_f,
both isotropically, the oxide wall is straight and makes an angle theta with
the original surface, sin(theta) = v_s / v_f.
x: distance under the mask from its edge; y: depth below the cap/oxide
interface; T(x, y): time at which the etch front arrives. Units: nm, min.
"""
import numpy as np
from math import sqrt, asin, atan, sin, cos, tan, degrees, hypot, exp
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.constants import k as k_B, e as q_e

BIG = 1.0e9


def etch_times(cap_rate, oxide_rate, cap, depth, x_max, g=10.0):
    """Solve |grad T| = 1/rate on a grid by upwind sweeping.

    The acid touches the cap's top surface at x <= 0; a mask covers x > 0.
    """
    x = np.arange(-200.0, x_max + g / 2, g)
    y = np.arange(-cap, depth + g / 2, g)
    nx, ny = len(x), len(y)
    T = [[BIG] * (nx + 2) for _ in range(ny + 2)]
    for i in range(nx):
        if x[i] <= 1e-9:
            T[1][i + 1] = 0.0
    step = [g / (cap_rate if yj <= 1e-9 else oxide_rate) for yj in y]
    right, left = range(1, nx + 1), range(nx, 0, -1)
    down, up = range(1, ny + 1), range(ny, 0, -1)
    for _ in range(2):
        for rows, cols in ((down, right), (down, left),
                           (up, right), (up, left)):
            for j in rows:
                row, above, below, f = T[j], T[j - 1], T[j + 1], step[j - 1]
                for i in cols:
                    a = min(row[i - 1], row[i + 1])
                    b = min(above[i], below[i])
                    if abs(a - b) >= f:
                        t = min(a, b) + f
                    else:
                        t = 0.5 * (a + b + sqrt(2 * f * f - (a - b) ** 2))
                    if t < row[i]:
                        row[i] = t
    return x, y, np.array(T)[1:-1, 1:-1]


def wall(x, y, T, t, y_low, y_high):
    """Depths and wall positions at time t, read from the grid solution."""
    keep = x >= 0
    rows = np.where((y >= y_low - 1e-6) & (y <= y_high + 1e-6))[0]
    return y[rows], np.array([np.interp(t, T[j, keep], x[keep])
                              for j in rows])


def fitted_wall(y_wall, x_wall):
    """Angle to the surface, and largest horizontal departure from a line."""
    line = np.polyfit(y_wall, x_wall, 1)
    return atan(-1.0 / line[0]), np.max(np.abs(x_wall
                                                - np.polyval(line, y_wall)))


starts = np.linspace(-1000.0, 5000.0, 60001)


def brute_arrival(x, y, fast, slow, cap=0.0):
    """Least time over all starting points on the cap/oxide interface."""
    uncovered = np.hypot(np.maximum(starts, 0.0), cap) / fast
    return np.min(uncovered + np.hypot(x - starts, y) / slow)


def formula_arrival(x, y, fast, slow):
    """Derived arrival time for a very thin cap, with its region label."""
    angle = asin(slow / fast)
    if x < 0:
        return y / slow, "flat"
    if x < y * tan(angle):
        return hypot(x, y) / slow, "arc"
    return x / fast + y * cos(angle) / slow, "taper"


# Rough typical values: thermal oxide under phosphosilicate glass in buffered HF
v_s, v_f = 100.0, 400.0
h, d = 1000.0, 50.0
overetch = 0.10
theta = asin(v_s / v_f)
t_clear = h / v_s
t_end = t_clear * (1 + overetch)

# Arrival-time formula against a direct search, in all three regions
worst_arrival = 0.0
for fast in (v_f, v_s / 0.6):
    regions = set()
    for xp in (-400.0, -50.0, 30.0, 120.0, 200.0, 700.0, 2000.0, 4000.0):
        for yp in (50.0, 300.0, 600.0, 1000.0):
            value, region = formula_arrival(xp, yp, fast, v_s)
            regions.add(region)
            worst_arrival = max(worst_arrival, abs(
                value - brute_arrival(xp, yp, fast, v_s)))
    assert regions == {"flat", "arc", "taper"}
assert worst_arrival < 1e-5

# Grid solution with the real cap: angle, straightness, sideways motion
xg, yg, Tg = etch_times(v_f, v_s, d, h, 4800.0)
y1, x1 = wall(xg, yg, Tg, t_clear, 100.0, 500.0)
grid_angle, grid_bend = fitted_wall(y1, x1)
assert abs(sin(grid_angle) / (v_s / v_f) - 1) < 0.01
assert abs(tan(grid_angle) / (v_s / v_f) - 1) > 0.02
assert grid_bend < 3.0
y2, x2 = wall(xg, yg, Tg, t_end, 100.0, 500.0)
grid_shift = np.mean(x2 - x1)
assert abs(grid_shift / (v_f * (t_end - t_clear)) - 1) < 0.01

# A steeper case, where sine and tangent differ strongly
steep_ratio = 0.6
xs, ys, Ts = etch_times(v_s / steep_ratio, v_s, 20.0, 600.0, 1900.0)
steep_angle, steep_bend = fitted_wall(*wall(xs, ys, Ts, t_clear, 100., 500.))
assert abs(sin(steep_angle) / steep_ratio - 1) < 0.01
assert steep_bend < 3.0

# A cap slower than the oxide: the oxide front runs ahead at its own rate
slow_cap = 50.0
xc, yc, Tc = etch_times(slow_cap, v_s, 20.0, 600.0, 1400.0)
first_oxide_row = np.argmin(np.abs(yc - 10.0))
t_a, t_b = np.interp([500.0, 1000.0], xc, Tc[first_oxide_row])
undercut_rate = 500.0 / (t_b - t_a)
assert abs(undercut_rate / v_s - 1) < 0.03

# Ideal geometry of the example
width = h / tan(theta)
top_edge = v_f * t_end
foot = top_edge - width
t_straight = h / (v_s * cos(theta))
assert t_end > t_straight
assert abs(brute_arrival(foot, h, v_f, v_s) - t_end) < 1e-5
arc_x, arc_y = h * sin(theta), h * cos(theta)
assert abs(brute_arrival(arc_x, arc_y, v_f, v_s) - t_clear) < 1e-5

# Finite cap thickness; clock starts when the acid touches the cap
t_total = t_end + d / v_f


def local_angle(x0):
    return asin(v_s / v_f * x0 / hypot(x0, d))


x0_foot = brentq(lambda x0: hypot(x0, d) / v_f
                 + h / (v_s * cos(local_angle(x0))) - t_total, 0.0, 4000.0)
foot_cap = x0_foot + h * tan(local_angle(x0_foot))
top_cap = sqrt((v_f * t_total) ** 2 - d ** 2)
assert abs(brute_arrival(foot_cap, h, v_f, v_s, d) - t_total) < 1e-5
mean_angle_cap = atan(h / (top_cap - foot_cap))
# slope of the wall at the foot from brute-force arrival times
dx = 20.0
gx = (brute_arrival(foot_cap + dx, h, v_f, v_s, d)
      - brute_arrival(foot_cap - dx, h, v_f, v_s, d)) / (2 * dx)
assert abs(gx * v_s - sin(local_angle(x0_foot))) < 1e-3

# HF depletion along the gap under the mask (SI units); the total HF of the
# buffered bath, free and bound as HF2-, is treated as one diffusing species
density, molar_mass = 2200.0, 60.08e-3      # kg/m3, kg/mol
n_oxide = density / molar_mass
D_HF, c_HF, HF_per_SiO2 = 1.5e-9, 4000.0, 6  # m2/s, mol/m3, rough values
rate_si = 1e-9 / 60.0                        # nm/min to m/s


def gradient(s_nm):
    """Concentration gradient at distance s from the cap front, mol/m4."""
    wall_length = min(s_nm, width) / cos(theta)
    eaten = HF_per_SiO2 * n_oxide * rate_si * (v_f * d + v_s * wall_length)
    return eaten / (D_HF * (d + min(s_nm * tan(theta), h)))


drop = quad(gradient, 0.0, top_edge, points=[width])[0] * 1e-9
drop_formula = (HF_per_SiO2 * n_oxide * v_f * rate_si / D_HF
                * top_edge * 1e-9)
assert abs(drop / drop_formula - 1) < 1e-6
assert drop / c_HF < 0.01

# Sensitivity to rates and bath temperature
angle_slow_cap = asin(v_s / (0.9 * v_f))
T_bath, drift, delta_E = 298.15, 2.0, 0.1    # K, K, eV
ratio_factor = exp(delta_E * q_e / k_B * (1 / T_bath - 1 / (T_bath + drift)))
angle_warm = asin(v_s / v_f * ratio_factor)

print(f"oxide rate v_s: {v_s:.0f} nm/min")
print(f"cap rate v_f: {v_f:.0f} nm/min")
print(f"oxide thickness h: {h:.0f} nm; cap thickness d: {d:.0f} nm")
print(f"rate ratio v_s/v_f: {v_s / v_f:.3f}")
print(f"taper angle from sine: {degrees(theta):.2f} deg = {theta:.4f} rad")
print(f"cos(theta): {cos(theta):.4f}; tan(theta): {tan(theta):.4f}")
print(f"wrong angle from tangent: {degrees(atan(v_s / v_f)):.2f} deg")
print(f"time to clear the window: {t_clear:.2f} min")
print(f"arc/taper contact at clearing, x: {arc_x:.0f} nm")
print(f"arc/taper contact at clearing, y: {arc_y:.0f} nm")
print(f"time for a wholly straight wall: {t_straight:.2f} min")
print(f"overetch needed for it: {100 * (t_straight / t_clear - 1):.2f} %")
print(f"overetch used: {100 * overetch:.0f} %; end time: {t_end:.2f} min")
print(f"horizontal taper width: {width:.0f} nm")
print(f"top edge at end: {top_edge:.0f} nm; foot at end: {foot:.0f} nm")
print(f"sideways shift during overetch: {v_f * (t_end - t_clear):.0f} nm")
print(f"TEST largest arrival-time error: {worst_arrival:.1e} min")
print(f"TEST grid angle, example: {degrees(grid_angle):.2f} deg")
print(f"TEST grid departure from a line: {grid_bend:.2f} nm")
print(f"TEST grid sideways shift: {grid_shift:.1f} nm")
print(f"TEST steep case, rate ratio: {steep_ratio:.2f}")
print(f"TEST steep case, grid angle: {degrees(steep_angle):.2f} deg")
print(f"TEST steep case, sine rule: {degrees(asin(steep_ratio)):.2f} deg")
print(f"TEST steep case, tangent: {degrees(atan(steep_ratio)):.2f} deg")
print(f"TEST slow cap rate: {slow_cap:.0f} nm/min")
print(f"TEST undercut rate below slow cap: {undercut_rate:.1f} nm/min")
print(f"finite cap, total time: {t_total:.3f} min")
print(f"finite cap, top edge: {top_cap:.0f} nm; foot: {foot_cap:.0f} nm")
print(f"finite cap, ray start for foot: {x0_foot:.0f} nm")
print(f"finite cap, angle at foot: {degrees(local_angle(x0_foot)):.2f} deg")
print(f"finite cap, mean angle: {degrees(mean_angle_cap):.2f} deg")
print(f"oxide density: {density:.0f} kg/m3")
print(f"oxide molar mass: {molar_mass * 1000:.2f} g/mol")
print(f"oxide molar density n: {n_oxide:.0f} mol/m3")
print(f"HF used per SiO2 (upper estimate): {HF_per_SiO2}")
print(f"HF diffusivity (rough): {D_HF:.1e} m2/s")
print(f"total HF concentration (rough): {c_HF:.0f} mol/m3")
print(f"HF drop from mask edge to cap front: {drop:.2f} mol/m3")
print(f"that drop, relative to total HF: {100 * drop / c_HF:.2f} %")
print(f"angle if cap rate is 10% lower: {degrees(angle_slow_cap):.2f} deg")
print(f"bath temperature: {T_bath:.2f} K; drift: {drift:.1f} K")
print(f"assumed activation-energy difference: {delta_E:.2f} eV")
print(f"rate-ratio change from drift: {100 * (ratio_factor - 1):.2f} %")
print(f"angle change from drift: {degrees(angle_warm - theta):.2f} deg")
print("PASS")
```

Output:

```
oxide rate v_s: 100 nm/min
cap rate v_f: 400 nm/min
oxide thickness h: 1000 nm; cap thickness d: 50 nm
rate ratio v_s/v_f: 0.250
taper angle from sine: 14.48 deg = 0.2527 rad
cos(theta): 0.9682; tan(theta): 0.2582
wrong angle from tangent: 14.04 deg
time to clear the window: 10.00 min
arc/taper contact at clearing, x: 250 nm
arc/taper contact at clearing, y: 968 nm
time for a wholly straight wall: 10.33 min
overetch needed for it: 3.28 %
overetch used: 10 %; end time: 11.00 min
horizontal taper width: 3873 nm
top edge at end: 4400 nm; foot at end: 527 nm
sideways shift during overetch: 400 nm
TEST largest arrival-time error: 2.5e-08 min
TEST grid angle, example: 14.47 deg
TEST grid departure from a line: 0.06 nm
TEST grid sideways shift: 400.1 nm
TEST steep case, rate ratio: 0.60
TEST steep case, grid angle: 36.85 deg
TEST steep case, sine rule: 36.87 deg
TEST steep case, tangent: 30.96 deg
TEST slow cap rate: 50 nm/min
TEST undercut rate below slow cap: 100.0 nm/min
finite cap, total time: 11.125 min
finite cap, top edge: 4450 nm; foot: 573 nm
finite cap, ray start for foot: 318 nm
finite cap, angle at foot: 14.30 deg
finite cap, mean angle: 14.46 deg
oxide density: 2200 kg/m3
oxide molar mass: 60.08 g/mol
oxide molar density n: 36618 mol/m3
HF used per SiO2 (upper estimate): 6
HF diffusivity (rough): 1.5e-09 m2/s
total HF concentration (rough): 4000 mol/m3
HF drop from mask edge to cap front: 4.30 mol/m3
that drop, relative to total HF: 0.11 %
angle if cap rate is 10% lower: 16.13 deg
bath temperature: 298.15 K; drift: 2.0 K
assumed activation-energy difference: 0.10 eV
rate-ratio change from drift: 2.63 %
angle change from drift: 0.39 deg
PASS
```
